# The isotropic L3 to L2 ratio and its failure under core-valence mixing: a numerical check

```python
# Result under test: for 2p -> d absorption summed over polarizations,
#   I(core j=3/2) / I(core j=1/2) = (2 + r) / (1 - r),
#   r = -<sum over d electrons of l.s> / (number of d holes), hbar = 1.
# The measured edges L3, L2 follow this only if the core-valence Coulomb
# interaction (Slater integrals F2, G1, G3) does not mix the core-hole j.
# First-order law for an empty d shell, delta = 1.5 * zeta_2p:
#   L3 fraction = 2/3 - (4/9) * (4*G1/3 - 3*F2/10) / delta.
from functools import lru_cache
from itertools import combinations
from math import comb
import numpy as np
from scipy import constants
from scipy.integrate import cumulative_trapezoid, trapezoid
from sympy.physics.wigner import gaunt
from pyscf import gto, scf, ao2mo

EV = constants.physical_constants["Hartree energy in eV"][0]
ANGSTROM = constants.physical_constants["Bohr radius"][0] * 1e10
ALPHA = constants.fine_structure


# ---------- one-electron angular algebra: 6 p and 10 d spin-orbitals ----------
def angular_momentum(l):
    m = np.arange(l, -l - 1, -1.0)
    raising = np.diag(np.sqrt(l * (l + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(raising + raising.T) / 2, (raising - raising.T) / 2j, np.diag(m)]


SPIN = angular_momentum(0.5)
ORBITALS = [(l, m, s) for l in (1, 2) for m in range(l, -l - 1, -1)
            for s in (0, 1)]


def spin_orbit(l):
    return sum(np.kron(a, b) for a, b in zip(angular_momentum(l), SPIN))


@lru_cache(maxsize=None)
def harmonic_element(k, l1, m1, l2, m2):
    """<l1 m1| C^k_(m1-m2) |l2 m2>, C = sqrt(4 pi/(2k+1)) Y."""
    value = float(gaunt(l1, k, l2, -m1, m1 - m2, m2))
    return (-1) ** m1 * np.sqrt(4 * np.pi / (2 * k + 1)) * value


LS_P, LS_D = spin_orbit(1), spin_orbit(2)
DIPOLES = []
for q in (-1, 0, 1):
    orbital = np.array([[harmonic_element(1, 2, m, 1, n) if m - n == q else 0.0
                         for n in (1, 0, -1)] for m in (2, 1, 0, -1, -2)])
    DIPOLES.append(np.kron(orbital, np.eye(2)))

# core projectors from diagonalization of l.s (eigenvalues 1/2 and -1)
values, vectors = np.linalg.eigh(LS_P)
upper = vectors[:, values > 0]
lower = vectors[:, values < 0]
assert upper.shape[1] == 4 and lower.shape[1] == 2
PROJ3 = upper @ upper.conj().T
PROJ1 = lower @ lower.conj().T

strength = sum(D @ D.T for D in DIPOLES)
c_total = strength[0, 0].real
assert np.allclose(strength, 0.4 * np.eye(10), atol=1e-12)
M3 = sum(D @ PROJ3 @ D.T for D in DIPOLES)
M1 = sum(D @ PROJ1 @ D.T for D in DIPOLES)
assert np.allclose(M3, c_total * (2 * np.eye(10) + LS_D) / 3, atol=1e-12)
assert np.allclose(M1, c_total * (np.eye(10) - LS_D) / 3, atol=1e-12)
for a in range(3):
    l_core = np.kron(angular_momentum(1)[a], np.eye(2))
    l_val = np.kron(angular_momentum(2)[a], np.eye(2))
    carried = sum(D @ l_core @ D.T for D in DIPOLES)
    assert np.allclose(carried, c_total / 2 * l_val, atol=1e-12)

# ratio when all holes sit in one d level
dval, dvec = np.linalg.eigh(LS_D)
d32, d52 = dvec[:, dval < 0], dvec[:, dval > 0]
ratio_d32 = (np.trace(d32.conj().T @ M3 @ d32)
             / np.trace(d32.conj().T @ M1 @ d32)).real
assert abs(ratio_d32 - 0.2) < 1e-10
assert abs(np.trace(d52.conj().T @ M1 @ d52)) < 1e-10


# ---------- many-electron operators on determinants (bit strings) ----------
def parity(det, k):
    return -1 if bin(det & ((1 << k) - 1)).count("1") % 2 else 1


def determinants(n_core, n_val):
    return [sum(1 << i for i in core + val)
            for core in combinations(range(6), n_core)
            for val in combinations(range(6, 16), n_val)]


def one_body(matrix, source, target):
    index = {det: i for i, det in enumerate(target)}
    out = np.zeros((len(target), len(source)), complex)
    rows = [np.nonzero(np.abs(matrix[:, b]) > 1e-14)[0].tolist()
            for b in range(16)]
    for col, det in enumerate(source):
        for b in range(16):
            if not det >> b & 1:
                continue
            rest = det ^ (1 << b)
            for a in rows[b]:
                if rest >> a & 1:
                    continue
                row = index.get(rest | (1 << a))
                if row is not None:
                    sign = parity(det, b) * parity(rest, a)
                    out[row, col] += sign * matrix[a, b]
    return out


def coulomb_element(kind, k, a, b, c, d):
    """<ab|1/r12|cd> for one Slater integral set to 1."""
    (la, ma, sa), (lb, mb, sb) = ORBITALS[a], ORBITALS[b]
    (lc, mc, sc), (ld, md, sd) = ORBITALS[c], ORBITALS[d]
    if sa != sc or sb != sd or ma + mb != mc + md:
        return 0.0
    allowed = {"dd": la == lb == lc == ld == 2,
               "F": la == lc and lb == ld and la != lb,
               "G": la == ld and lb == lc and la != lb}[kind]
    if not allowed:
        return 0.0
    return ((-1) ** (ma - mc) * harmonic_element(k, la, ma, lc, mc)
            * harmonic_element(k, lb, mb, ld, md))


PAIRS = list(combinations(range(16), 2))


@lru_cache(maxsize=None)
def coulomb_terms(kind, k):
    terms = {}
    for c, d in PAIRS:
        found = []
        for a, b in PAIRS:
            v = (coulomb_element(kind, k, a, b, c, d)
                 - coulomb_element(kind, k, a, b, d, c))
            if abs(v) > 1e-14:
                found.append((a, b, v))
        if found:
            terms[c, d] = found
    return terms


def two_body(kind, k, basis):
    index = {det: i for i, det in enumerate(basis)}
    out = np.zeros((len(basis), len(basis)), complex)
    for col, det in enumerate(basis):
        for (c, d), found in coulomb_terms(kind, k).items():
            if not (det >> c & 1 and det >> d & 1):
                continue
            one = det ^ (1 << c)
            two = one ^ (1 << d)
            sign0 = parity(det, c) * parity(one, d)
            for a, b, v in found:
                if two >> a & 1 or two >> b & 1:
                    continue
                three = two | (1 << b)
                row = index.get(three | (1 << a))
                if row is not None:
                    sign = sign0 * parity(two, b) * parity(three, a)
                    out[row, col] += sign * v
    return out


def embed(core=None, valence=None):
    full = np.zeros((16, 16), complex)
    if core is not None:
        full[:6, :6] = core
    if valence is not None:
        full[6:, 6:] = valence
    return full


def transition(dipole, projector, source, target):
    full = np.zeros((16, 16), complex)
    full[6:, :6] = dipole @ projector
    return one_body(full, source, target)


# low-symmetry valence field (eV): axial, rhombic and spin-field terms
AXIAL, RHOMBIC, SPIN_FIELD = 0.3, 0.1, 0.1
F2DD, F4DD = 10.0, 6.0
lx, ly, lz = angular_momentum(2)


def valence_one_body(zeta_d):
    field = AXIAL * lz @ lz + RHOMBIC * (lx @ lx - ly @ ly)
    tilted_spin = (SPIN[0] + SPIN[2]) / np.sqrt(2)
    return (np.kron(field, np.eye(2)) + zeta_d * LS_D
            + SPIN_FIELD * np.kron(np.eye(5), tilted_spin))


def ground_state(n, zeta_d):
    basis = determinants(6, n)
    H = one_body(embed(valence=valence_one_body(zeta_d)), basis, basis)
    H += F2DD * two_body("dd", 2, basis) + F4DD * two_body("dd", 4, basis)
    assert np.allclose(H, H.conj().T, atol=1e-10)
    energy, states = np.linalg.eigh(H)
    assert energy[1] - energy[0] > 1e-6
    g = states[:, 0]
    ls = np.vdot(g, one_body(embed(valence=LS_D), basis, basis) @ g).real
    return basis, g, -ls / (10 - n)


def core_j_intensities(n, basis, g):
    final = determinants(5, n + 1)
    return np.array([[np.linalg.norm(transition(D, P, basis, final) @ g) ** 2
                      for D in DIPOLES] for P in (PROJ3, PROJ1)])


def rule(r):
    return (2 + r) / (1 - r)


sum_rule_rows = []
for n in (1, 2, 5, 8, 9):
    basis, g, r = ground_state(n, 0.5)
    I = core_j_intensities(n, basis, g)
    ratio = I[0].sum() / I[1].sum()
    assert abs(ratio / rule(r) - 1) < 1e-8
    sum_rule_rows.append((n, r, ratio, rule(r), I[0, 1] / I[1, 1]))
assert max(abs(row[4] - row[2]) for row in sum_rule_rows) > 0.01


# ---------- calculated edges with core-valence interaction ----------
def edge_ratio(n, basis, g, zeta_d, zeta_p, f2, g1, g3):
    final = determinants(5, n + 1)
    H = one_body(embed(zeta_p * LS_P, valence_one_body(zeta_d)), final, final)
    H += F2DD * two_body("dd", 2, final) + F4DD * two_body("dd", 4, final)
    H += f2 * two_body("F", 2, final)
    H += g1 * two_body("G", 1, final) + g3 * two_body("G", 3, final)
    energy, states = np.linalg.eigh(H)
    weight = sum(np.abs(states.conj().T
                        @ (transition(D, np.eye(6), basis, final) @ g)) ** 2
                 for D in DIPOLES)
    cut = 4 * comb(10, n + 1)
    return weight[:cut].sum() / weight[cut:].sum(), energy[cut] - energy[cut - 1]


MODEL = dict(zeta_p=11.0, f2=6.0, g1=5.0, g3=3.0)
ZETA_D = 0.1
basis8, g8, r8 = ground_state(8, ZETA_D)
ratio8, gap8 = edge_ratio(8, basis8, g8, ZETA_D, **MODEL)
pure8, _ = edge_ratio(8, basis8, g8, ZETA_D, 11.0, 0.0, 0.0, 0.0)
assert gap8 > 1.0
assert abs(pure8 / rule(r8) - 1) < 1e-8
assert abs(ratio8 - rule(r8)) > 0.01
apparent8 = (ratio8 - 2) / (ratio8 + 1)

basis9, g9, r9 = ground_state(9, ZETA_D)
ratio9, _ = edge_ratio(9, basis9, g9, ZETA_D, **MODEL)
assert abs(ratio9 / rule(r9) - 1) < 1e-8

# ---------- Ti4+ from Hartree-Fock: radial functions and integrals ----------
mol = gto.M(atom="Ti 0 0 0", charge=4, spin=0, basis="def2-tzvp", verbose=0)
mf = scf.RHF(mol)
mf.chkfile = None
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged
C_p, C_d = mf.mo_coeff[:, 2:5], mf.mo_coeff[:, 9:14]
assert np.ptp(mf.mo_energy[2:5]) < 1e-5 and np.ptp(mf.mo_energy[9:14]) < 1e-5

x = np.linspace(-10, 3.5, 6000)
radius = np.exp(x)
points = np.zeros((len(x), 3))
points[:, 2] = radius
ao = mol.eval_gto("GTOval_sph", points)


def integral(f):
    return trapezoid(f * radius, x)


def running(f):
    return cumulative_trapezoid(f * radius, x, initial=0)


def radial(C, l):
    """r*R(r) of a shell; on the z axis only the m=0 member survives."""
    phi = ao @ C
    direction = phi[np.argmax(np.sum(phi ** 2, axis=1))]
    direction = direction / np.linalg.norm(direction)
    return radius * (phi @ direction) * np.sqrt(4 * np.pi / (2 * l + 1))


def slater(k, f, h):
    return integral((f * running(h * radius ** k)
                     + h * running(f * radius ** k)) / radius ** (k + 1))


P2p, P3d = radial(C_p, 1), radial(C_d, 2)
assert abs(integral(P2p ** 2) - 1) < 1e-4
assert abs(integral(P3d ** 2) - 1) < 1e-4
F2 = slater(2, P2p ** 2, P3d ** 2)
G1 = slater(1, P2p * P3d, P2p * P3d)
G3 = slater(3, P2p * P3d, P2p * P3d)

# the same integrals from rotation-invariant sums of Gaussian integrals
eri = mol.intor("int2e", aosym="s8")
exchange = ao2mo.incore.general(eri, (C_p, C_d, C_p, C_d), compact=False)
assert abs(np.trace(exchange) / (2 * G1 + 9 / 7 * G3) - 1) < 1e-3
direct = ao2mo.incore.general(eri, (C_p, C_p, C_d, C_d), compact=False)
direct = direct.reshape(3, 3, 5, 5)
F0 = np.einsum("iijj", direct) / 15
aniso = direct - F0 * np.einsum("ij,kl->ijkl", np.eye(3), np.eye(5))
assert abs(np.sqrt(np.sum(aniso ** 2) * 35 / 12) / F2 - 1) < 1e-3

# core spin-orbit constant in the field of nucleus and the other 17 electrons
density = 2 * np.sum((ao @ mf.mo_coeff[:, :9]) ** 2, axis=1)
enclosed = running(4 * np.pi * radius ** 2 * density - P2p ** 2)
assert abs(enclosed[-1] - 17) < 1e-2
zeta = ALPHA ** 2 / 2 * integral(P2p ** 2 * (22 - enclosed) / radius ** 3)
F2, G1, G3, zeta = (v * EV for v in (F2, G1, G3, zeta))
delta = 1.5 * zeta

# ---------- Ti4+ edges: 2p6 3d0 -> 2p5 3d1 ----------
start, final = determinants(6, 0), determinants(5, 1)
core_so = one_body(embed(core=LS_P), final, final)
V_F2 = two_body("F", 2, final)
V_G1, V_G3 = two_body("G", 1, final), two_body("G", 3, final)
excited = [transition(D, np.eye(6), start, final)[:, 0] for D in DIPOLES]
part3 = [transition(D, PROJ3, start, final)[:, 0] for D in DIPOLES]
part1 = [transition(D, PROJ1, start, final)[:, 0] for D in DIPOLES]
total = sum(np.linalg.norm(v) ** 2 for v in excited)


def d0_lines(zeta_p, f2, g1, g3):
    """Energies and intensity fractions of the dipole-active lines."""
    H = zeta_p * core_so + f2 * V_F2 + g1 * V_G1 + g3 * V_G3
    energy, states = np.linalg.eigh(H)
    weight = sum(np.abs(states.conj().T @ v) ** 2 for v in excited) / total
    lines = []
    for e, w in zip(energy, weight):
        if w < 1e-12:
            continue
        if lines and abs(e - lines[-1][0]) < 1e-7:
            lines[-1][1] += w
        else:
            lines.append([e, w])
    return lines


def d0_fraction(*parameters):
    return 1 - d0_lines(*parameters)[-1][1]


def to_ratio(fraction):
    return fraction / (1 - fraction)


lines = d0_lines(zeta, F2, G1, G3)
assert len(lines) == 3
fraction = d0_fraction(zeta, F2, G1, G3)
only_exchange = to_ratio(d0_fraction(zeta, 0.0, G1, G3))
only_direct = to_ratio(d0_fraction(zeta, F2, 0.0, 0.0))
no_mixing = to_ratio(d0_fraction(zeta, 0.0, 0.0, 0.0))
assert abs(no_mixing - 2) < 1e-8
assert to_ratio(fraction) < 2 and only_exchange < 2 < only_direct

splitting = 4 * G1 / 3 - 3 * F2 / 10
V = F2 * V_F2 + G1 * V_G1 + G3 * V_G3
coupling = sum(np.vdot(a, V @ b).real for a, b in zip(part3, part1)) / total
assert abs(coupling - 2 / 9 * splitting) < 1e-8
first_order = 2 / 3 - 4 / 9 * splitting / delta
slope = (d0_fraction(1000 * zeta, F2, G1, G3) - 2 / 3) * 1000 * delta
assert abs(slope / (-4 / 9 * splitting) - 1) < 0.01

# ---------- output ----------
print("Dipole strength c per d spin-orbital (unit radial): %.4f" % c_total)
print("Ratio with holes only in d3/2: %.4f" % ratio_d32)
print("Sum-rule tests, zeta_d = 0.5 eV, other d parameters as below")
print(" n   r          I3/2:I1/2  (2+r)/(1-r)  z-polarized only")
for row in sum_rule_rows:
    print(" %d  %8.5f   %8.5f   %8.5f     %8.5f" % row)
print("d-shell model: F2dd %.1f, F4dd %.1f eV" % (F2DD, F4DD))
print("d-shell fields: axial %.1f, rhombic %.1f, spin %.1f eV"
      % (AXIAL, RHOMBIC, SPIN_FIELD))
print("Ti4+ mean radius 2p: %.4f angstrom" % (integral(P2p**2*radius)*ANGSTROM))
print("Ti4+ mean radius 3d: %.4f angstrom" % (integral(P3d**2*radius)*ANGSTROM))
print("Ti4+ F2(2p,3d): %.3f eV" % F2)
print("Ti4+ G1(2p,3d): %.3f eV" % G1)
print("Ti4+ G3(2p,3d): %.3f eV" % G3)
print("Ti4+ zeta_2p: %.3f eV" % zeta)
print("Ti4+ delta = 1.5 zeta_2p: %.3f eV" % delta)
print("Ti4+ 4G1/3 - 3F2/10: %.3f eV" % splitting)
print("Ti4+ coupling <3/2|V|1/2> per total strength: %.3f eV" % coupling)
for e, w in lines:
    print("Ti4+ line at %.3f eV above lowest line, fraction %.4f"
          % (e - lines[0][0], w))
print("Ti4+ L3 fraction, full diagonalization: %.4f" % fraction)
print("Ti4+ L3 fraction, first order: %.4f" % first_order)
print("Ti4+ L3:L2 ratio, full: %.4f" % to_ratio(fraction))
print("Ti4+ apparent r from edges (true r = 0): %.4f"
      % ((to_ratio(fraction) - 2) / (to_ratio(fraction) + 1)))
print("Ti4+ L3:L2 ratio, no core-valence terms: %.4f" % no_mixing)
print("Ti4+ L3:L2 ratio, exchange only: %.4f" % only_exchange)
print("Ti4+ L3:L2 ratio, F2 only: %.4f" % only_direct)
for factor in (4, 16, 64, 256):
    print("Ti4+ ratio with zeta_2p times %d: %.4f"
          % (factor, to_ratio(d0_fraction(factor * zeta, F2, G1, G3))))
print("d8 and d9 model: zeta_d %.1f, zeta_2p %.1f eV"
      % (ZETA_D, MODEL["zeta_p"]))
print("d8 and d9 model: F2pd %.1f, G1pd %.1f, G3pd %.1f eV"
      % (MODEL["f2"], MODEL["g1"], MODEL["g3"]))
print("d8 true r: %.5f, rule ratio: %.4f" % (r8, rule(r8)))
print("d8 edge ratio with core-valence terms: %.4f" % ratio8)
print("d8 edge ratio without them: %.4f" % pure8)
print("d8 apparent r from edges: %.5f" % apparent8)
print("d8 energy gap between L3 and L2 groups: %.3f eV" % gap8)
print("d9 true r: %.5f, rule ratio: %.4f" % (r9, rule(r9)))
print("d9 edge ratio with core-valence terms: %.4f" % ratio9)
print("success")
```

Output:

```
Dipole strength c per d spin-orbital (unit radial): 0.4000
Ratio with holes only in d3/2: 0.2000
Sum-rule tests, zeta_d = 0.5 eV, other d parameters as below
 n   r          I3/2:I1/2  (2+r)/(1-r)  z-polarized only
 1   0.15695    2.55851    2.55851      3.49075
 2   0.32671    3.45573    3.45573      5.07549
 5   0.23409    2.91693    2.91693      2.95540
 8   0.89692   28.10400   28.10400     64.08055
 9   0.98630   218.01649   218.01649     12.13048
d-shell model: F2dd 10.0, F4dd 6.0 eV
d-shell fields: axial 0.3, rhombic 0.1, spin 0.1 eV
Ti4+ mean radius 2p: 0.1531 angstrom
Ti4+ mean radius 3d: 0.6795 angstrom
Ti4+ F2(2p,3d): 4.519 eV
Ti4+ G1(2p,3d): 3.035 eV
Ti4+ G3(2p,3d): 1.721 eV
Ti4+ zeta_2p: 3.728 eV
Ti4+ delta = 1.5 zeta_2p: 5.592 eV
Ti4+ 4G1/3 - 3F2/10: 2.691 eV
Ti4+ coupling <3/2|V|1/2> per total strength: 0.598 eV
Ti4+ line at 0.000 eV above lowest line, fraction 0.0100
Ti4+ line at 2.687 eV above lowest line, fraction 0.4223
Ti4+ line at 7.920 eV above lowest line, fraction 0.5678
Ti4+ L3 fraction, full diagonalization: 0.4322
Ti4+ L3 fraction, first order: 0.4528
Ti4+ L3:L2 ratio, full: 0.7613
Ti4+ apparent r from edges (true r = 0): -0.7033
Ti4+ L3:L2 ratio, no core-valence terms: 2.0000
Ti4+ L3:L2 ratio, exchange only: 0.4466
Ti4+ L3:L2 ratio, F2 only: 3.3325
Ti4+ ratio with zeta_2p times 4: 1.5707
Ti4+ ratio with zeta_2p times 16: 1.8831
Ti4+ ratio with zeta_2p times 64: 1.9701
Ti4+ ratio with zeta_2p times 256: 1.9925
d8 and d9 model: zeta_d 0.1, zeta_2p 11.0 eV
d8 and d9 model: F2pd 6.0, G1pd 5.0, G3pd 3.0 eV
d8 true r: 0.73289, rule ratio: 10.2311
d8 edge ratio with core-valence terms: 10.9804
d8 edge ratio without them: 10.2311
d8 apparent r from edges: 0.74959
d8 energy gap between L3 and L2 groups: 12.622 eV
d9 true r: 0.83423, rule ratio: 17.0969
d9 edge ratio with core-valence terms: 17.0969
success
```
